Space-charge-limited sheet current between coplanar contacts on an ultrathin film

**1. Definitions and conventions**

A film of thickness t and permittivity ε_f lies in the plane y = 0. It fills the gap −a < x < a between two thin coplanar contacts, where L = 2a. The contacts are long in the third direction and extend far outward in x. The source, x < −a, is at potential V > 0; the collector, x > a, is at zero. Permittivities ε₁ and ε₂ fill the half-spaces above and below, with mean ε = (ε₁ + ε₂)/2. All permittivities are absolute.

The mobile carriers are positive, with charge σ per film area and constant mobility μ. For electrons, the signs of charge and voltage are reversed. K is the current per unit contact width, in A/m. The film has no traps or background carriers, diffusion is neglected, and the source supplies as many carriers as the field can remove. No other conductor lies within many gap lengths.

The film is thin enough for E_x to be uniform across it; this common value is written E. The potential has the same values above and below the film, so E_y(0−) = −E_y(0+). Below, E_y means the value at 0+. Gauss's law for a film slice counts the flux through both faces and the change of flux along the film:

σ = 2εE_y + ε_f t dE/dx.

The length and the number that compare the two terms are

ℓ = ε_f t/(2ε), λ = ℓ/L.

With the drift law K = μσE, the steady state obeys

K = 2εμE(E_y + ℓ dE/dx). (1)

**2. The exponent from electrostatic scaling**

For λ ≪ 1 the flux leaves mainly through the film's faces, and the term with ℓ is dropped at leading order. The remaining problem, Laplace's equation with thin contacts, contains no length except L. Potentials scale with V, so

E = (V/L) p(x/L), σ = (εV/L) q(x/L),

where p and q are dimensionless functions. Their product gives

K = constant × εμV²/L².

One factor 1/L comes from the driving field and one from the charge per area. The thickness does not enter: the surroundings, not the film, limit the charge.

In the opposite limit, λ ≫ 1, the flux stays inside the film. Then σ ≈ ε_f t dE/dx is of order ε_f tV/L², which supplies one more factor 1/L. The sheet current is

K = με_f t E dE/dx.

With E = 0 at the source, integration gives E² = 2K(x + a)/(με_f t). The voltage is the integral of E:

V = (2/3)L^(3/2) [2K/(με_f t)]^(1/2).

Squaring and solving for K gives

K_bulk = (9/8)ε_f tμV²/L³. (2)

The law V²/L³ is therefore correct when the film guides the flux. With t ≪ L this requires ε_f ≫ ε.

**3. The leading coefficient**

Let z = x + iy and F = E_x − iE_y. In the upper half-plane F is analytic, because the field has neither divergence nor curl there. Its square is

F² = E_x² − E_y² − 2iE_xE_y.

Define k = K/(πεμ). With ℓ = 0, equation (1) reads 2EE_y = πk, so Im F² = −πk in the gap. On the contacts E_x = 0, so F² = −E_y² is real and not positive.

The function −k ln[(z − a)/(z + a)] has these imaginary parts, since the logarithm has imaginary part π in the gap and zero outside. What must be added is real on the whole axis except at ±a. Reflection extends it to the full plane. It vanishes at infinity, and an integrable edge field allows at most simple poles in F². Hence

F² = −k ln[(z − a)/(z + a)] − B/(z − a) + B′/(z + a).

The condition F² ≤ 0 on the contacts close to each edge requires B ≥ 0 and B′ ≥ 0.

Far away the gap looks like a point, and the potential is Vθ/π, where θ is the polar angle. Then E_x = V sin θ/(πr) and E_y = −V cos θ/(πr), which combine to

F = iV/(πz), F² = −V²/(π²z²).

The logarithm expands as −2a/z plus terms of order 1/z³. Matching the powers 1/z and 1/z² gives

2ak − B + B′ = 0,
a(B + B′) = V²/π².

Substituting B = 2ak + B′ into the second line gives

k = V²/(2π²a²) − B′/a.

A nonzero B′ is an infinite field pulling carriers out of the source edge. With an unlimited supply, charge builds up until this field is gone, so B′ = 0. Since B′ cannot be negative, this is also the largest current. With a = L/2,

K₀ = πεμk = (2/π)εμV²/L². (3)

It remains to check that the square root of F² is analytic, that is, that F² has no zero above the axis. First, F² is negative on the whole of both contacts: at distance d from the edge, with y = 2a/d, F²/k is y/(1 + y) − ln(1 + y) on the source and ln(1 + y) − y on the collector, and both are negative for y > 0. Now follow the argument of F² along the boundary. It is −π on the source, rises to 0 across the gap, rises to π on the small arc above the collector edge, and falls by 2π on the large arc. The total change is zero, so there is no zero inside.

An independent numerical solution of the drift problem, using surface charges on film and contacts, gives 0.6365 for the coefficient; 2/π is 0.6366. When the source supply is raised in stages, the current does not fall, within the numerical tolerance. It grows from 0.02 of the final value at the weakest supply tested.

**4. The field and charge profile**

With B′ = 0 and B = 2ak, the field in the gap follows from

F² = −k{ln[(a − x)/(a + x)] + iπ − 2a/(a − x)}.

At the centre F² = k(2 − iπ). Since E² = (|F²| + Re F²)/2,

E(0)² = (k/2)[√(4 + π²) + 2], k = 2V²/(π²L²),

which gives E(0) = 0.76V/L. The mean charge obtained by integrating the profile is 0.859εV/L. The numerical drift solution agrees with both to better than 0.1%.

Near the source, E_y grows as the square root of a logarithm and E = πk/(2E_y) goes to zero. Near the collector, with s = a − x, the pole dominates:

E² ≈ kL/s. (4)

This peak is integrable in voltage, but the integral of E² diverges logarithmically. That divergence determines the first correction.

**5. The first correction in λ**

Keep ℓ in equation (1). Since 2E dE/dx = d(E²)/dx, the gap condition becomes

Im F² = −πk + h(x), h = ℓ d(E²)/dx.

A pole of F² at either edge is now excluded. It would make E grow as s^(−1/2) and ℓ dE/dx as s^(−3/2), which nothing in (1) could balance. Hence E is finite at the collector edge, with value E_c, and

F² = −k ln[(z − a)/(z + a)] + (1/π)∫ h(x′)/(x′ − z) dx′,

with the integral over the gap. For large z, 1/(x′ − z) = −1/z − x′/z² − …. The far field has no 1/z term, so

∫ h dx = 2πak.

Ample injection makes E zero at the source, so the left side is ℓE_c². Therefore

E_c² = 2πak/ℓ = K/(εμλ). (5)

The 1/z² term gives ∫ xh dx = V²/π. Integration by parts turns the left side into

aℓE_c² − ℓ∫E² dx = 2πa²k − ℓ∫E² dx.

Solving for k,

k = V²/(2π²a²) + [ℓ/(2πa²)]∫E² dx. (6)

No expansion in λ has been made in (5) and (6). As a check, (5) agrees with the bulk solution of section 2, where E² at the collector is 2KL/(με_f t) = KL/(εμℓ).

For small λ the integral in (6) is needed only at leading order. Equation (4) holds for ℓ ≪ s ≪ L. At s of order ℓ the film's own flux changes E by a fraction of order one. There the term πk is negligible beside h, and the gap condition reduces to E_y = −ℓ dE/dx. This edge problem contains only the length ℓ, so

E² = (kL/ℓ) f(s/ℓ), with f(ξ) → 1/ξ for large ξ.

Split the integral at a distance S between ℓ and L. The edge part is kL[ln(S/ℓ) + c₁], the rest is kL[ln(L/S) + c₂], and S cancels in the sum:

∫E² dx ≈ kL[ln(1/λ) + C], C = c₁ + c₂.

C is a pure number in this model. Inserting this in (6), with a² = L²/4, gives a second term (2/π)λk[ln(1/λ) + C]. Hence

K ≈ K₀{1 + (2/π)λ[ln(1/λ) + C]}. (7)

The correction is positive because the added term in (6) is an integral of E².

The constant can be read from the numerical solution. At λ = 0.00455 the current is 1.0247 times its zero-thickness value. Since (2/π)λ = 0.0029, the bracket is 0.0247/0.0029 = 8.5. Subtracting ln(1/λ) = 5.4 leaves C ≈ 3; a second figure would need the terms of next order in λ, which (7) omits. The logarithm alone would give a correction of 1.6% instead of 2.5%, so the constant is needed at this λ.

A second result gives a rough check of this value. At fixed t and V, λ varies as 1/L, and (7) gives the local length exponent

d ln K/d ln L ≈ −2 − (2/π)λ[ln(1/λ) + C − 1].

Between λ = 0.001 and 0.002, taking λ = 0.0014 as the middle, this is −2.008. The numerical solution also gives −2.008. One unit in the last digit corresponds to a change of about 1 in C.

**6. From the thin law to the bulk law**

In terms of λ, equation (2) is K_bulk = (9λ/4)εμV²/L². It equals K₀ at

λ = 8/(9π) ≈ 0.28.

The numerical length exponent between λ = 0.2 and 0.4 is −2.49, about halfway between the two laws. Between λ = 200 and 400 it is −2.999, and at λ = 400 the current is within 0.1% of (2). For the thin film, the ratio of the two formulas is

K₀/K_bulk = 16εL/(9πε_f t).

The bulk formula thus underestimates the current by a factor that grows with L/t.

**7. A gallium oxide film on sapphire**

Take a Ga₂O₃ film with t = 5 nm, L = 1000 nm, V = 20 V and μ = 10 cm²/Vs. The relative permittivities are roughly 10 for the film, 10 for sapphire (one value replacing its anisotropic response) and 1 above. The mean outside is 5.5, so ε = 4.87×10⁻¹¹ F/m, and

λ = 10 × 5/(2 × 5.5 × 1000) = 0.00455.

In SI units μ = 10⁻³ m²/Vs and V/L = 2×10⁷ V/m. Equation (3) gives

K₀ = 0.6366 × 4.87×10⁻¹¹ × 10⁻³ × (2×10⁷)² = 12.4 A/m,

or 12.4 μA per μm of contact width. The bulk formula would give 0.20 μA/μm, which is 62 times less. The mean carrier density is 0.859 × 6.08×10¹¹ = 5.2×10¹¹ cm⁻². If L is doubled at fixed voltage, the thin law predicts 3.1 μA/μm.

The correction of 2.5% should be read as a size. Here ℓ = 4.5 nm is close to t, so the field is not uniform across the film in the edge region, and C depends on the real edge shape. The logarithmic part comes from larger distances, but it too depends on the contact shape: (7) assumes contacts flush with both faces of the film. On the collector E_y² also falls as kL divided by the distance from the edge, so a contact that projects a height d beyond the film faces adds a logarithm of the same form. For ℓ = 0, ε₁ = ε₂ and a collector projecting by d on both sides, a conformal map gives K ≈ K₀{1 + (2/π)(d/L)[ln(L/d) + 0.84]}. At L = 1000 nm the exact solution lies 1.8% above K₀ for d = 4.5 nm and 7.6% above it for d = 25 nm. Metal contacts of ordinary thickness can therefore change the current by as much as the film term or more.

**8. Comparison with real films**

The thickness of 5 nm is chosen to make λ small. The mobility is an assumed value, well below the rough 100 cm²/Vs of good bulk crystals, to allow for a thin, imperfect film. Two assumptions are doubtful in real films. A barrier at the source contact can limit the supply of carriers and hold the current below (3). Traps also lower the current. With 10¹¹ cm⁻² of uniformly filled traps the model current falls to 0.83 of the trap-free value. A trap density near 5×10¹¹ cm⁻² would match the whole injected charge, and (3) would no longer be a usable estimate.

Background carriers matter at low voltage. With sheet density n_s, their ohmic current en_sμV/L equals (3) at

V_c = πen_sL/(2ε).

A background of 10¹⁶ cm⁻³ in 5 nm gives n_s = 5×10⁹ cm⁻² and V_c = 0.26 V, far below 20 V. At 10¹⁸ cm⁻³, V_c would be 26 V, and the square law would not be reached at this bias.

The field is 0.15 MV/cm at the centre. Equation (5) with K = K₀ gives an edge field of √(0.637/0.00455) × 0.2 = 2.4 MV/cm, below the roughly 8 MV/cm often estimated for breakdown of Ga₂O₃. It is an indication only, for the reason given in section 7. One film thickness from the collector, the leading-order profile, which is only a rough guide so close to the edge, gives 1.3 MV/cm and a drift velocity of 1.3×10⁷ cm/s. This is comparable with rough saturation velocities, so constant mobility fails there. By (4) the field falls only as s^(−1/2): 20 nm from the collector it is still half as large, and those 20 nm carry about 13% of the voltage in the leading-order profile (about 11% when the film's own flux is kept at λ = 0.00455). Velocity saturation can therefore begin well outside the last film thickness and lower the current below (3); the size of this effect depends on how the velocity saturates and is not calculated here.

The thermal voltage at 300 K is 0.13% of the bias, which suggests a small diffusion effect except close to the source. With an effective mass of 0.28 electron masses, the mean density is 0.17 of the thermal density of states of one two-dimensional band, so degeneracy is weak on average.

The power is 12.4 × 20 = 248 W per metre of width. For contacts W = 50 μm wide on a thick substrate of conductivity κ = 30 W/(m K), uniform heating of the gap gives a central temperature rise

ΔT ≈ [248/(πκ)][ln(2W/L) + 1] ≈ 15 K.

This follows from adding point-source contributions 1/(2πκr) over the heated strip, for W ≫ L. At 100 cm²/Vs the same formulas would give ten times the current and heating, and the assumptions of constant mobility and temperature would fail.

Finally, the substrate is 430 μm thick, or 430 gap lengths, so a metal plate behind it is remote. A gate within about one gap length would add its own length to the problem, and the scaling argument of section 2 would no longer fix the exponent. The remaining values are listed in the numerical output.

Computed values

```
TESTS IN SCALED UNITS
Thin coefficient, formula: 0.6366
Thin coefficient, solver: 0.6365
Integral of analytic field / V: 1.000000
Central field, formula: 0.7616 V/L
Central field, solver: 0.7620 V/L
Mean charge, formula: 0.8588 eps V/L
Mean charge, solver: 0.8587 eps V/L
Current at weakest / ample injection: 0.0198
Voltage exponent: 2.0000
Length exponent, lambda 0.001-0.002: -2.008
Length exponent, lambda 0.2-0.4: -2.490
Length exponent, lambda 200-400: -2.999
Solver / bulk law at lambda 400: 1.0008
EXAMPLE: ROUGH Ga2O3 FILM ON SAPPHIRE
Gap: 1000 nm
Film thickness: 5.0 nm
Voltage: 20.0 V
Mobility: 10.0 cm2/Vs
Relative permittivity, film: 10.0
Relative permittivity, substrate: 10.0
Relative permittivity, top: 1.0
Relative permittivity, mean outside: 5.50
Flux parameter lambda: 0.00455
Thin-film current: 12.401 uA/um
Thin-film current, converted: 12.401 A/m
Bulk-law current: 0.1992 uA/um
Thin-film / bulk-law current: 62.25
Charge scale eps V/(L e): 6.079e+11 cm^-2
Mean carrier density: 5.221e+11 cm^-2
NEGLECTED EFFECTS
Current factor, film permittivity: 1.0247
Assumed filled traps: 1.00e+11 cm^-2
Current factor, filled traps: 0.8316
Assumed background: 1.00e+16 cm^-3
Background sheet density: 5.00e+09 cm^-2
Ohmic crossover voltage: 0.258 V
Temperature: 300 K
Thermal voltage / bias: 0.00129
Assumed effective mass: 0.28 m_e
Mean density / band density: 0.173
Central field: 0.152 MV/cm
Field one thickness from collector: 1.290 MV/cm
Central drift velocity: 1.52e+06 cm/s
Velocity near collector: 1.29e+07 cm/s
Contact width: 50 um
Substrate heat conductivity: 30 W/(m K)
Power per contact width: 248.0 W/m
Steady temperature rise: 14.8 K
Substrate thickness: 430 um
Substrate thickness / gap: 430
```
